# From Caesium-Chloride Monosilicide to Fluorite Disilicide by Ordered Metal Removal

Take a cobalt monosilicide of caesium-chloride type, with a cube edge of about 0.27 nm, and remove half of its cobalt atoms. If the atoms are removed at random, the average structure gives no Bragg reflection at the wavenumber $20.15\ \mathrm{nm^{-1}}$. If they are removed alternately, a reflection appears there with a squared structure factor of about $8500$ (in squared electrons, for a cube of edge 0.54 nm). The composition is the same in both cases, and so is the silicon sublattice. A second reflection, at $23.27\ \mathrm{nm^{-1}}$, has the value 83 in both cases, although it was about 9500 before any atom was removed. The first reflection measures how strongly the vacancies prefer one of two alternating sets of sites; the second responds to how many there are, whatever their arrangement, as long as the remaining atoms stay on their sites.

Let the metal sites of the monosilicide MSi be

$$
\mathbf R=a_0(n_1,n_2,n_3),\qquad n_1,n_2,n_3\ \text{integers},
$$

with one silicon atom at the centre of each cube, at $\mathbf R+a_0(\tfrac12,\tfrac12,\tfrac12)$. The metal sites form a simple cubic lattice, in which each site has six nearest metal neighbours at distance $a_0$. The silicon atoms and the edge $a_0$ are held fixed while metal is removed. This is a geometrical relation between two structures; it does not say that a film grows along this path, or that the product has the lower energy.

The word "alternate" needs a definition, because every second plane or every second column could also be called alternate. Here it means that half the metal atoms are removed and that no two of those that remain are nearest metal neighbours.

This rule fixes the pattern. Consider a periodic block of $N$ metal sites with an even number of sites along each edge. Each site has six bonds to neighbouring metal sites, and each bond belongs to two sites, so there are $6N/2=3N$ bonds. The $N/2$ kept atoms have $6(N/2)=3N$ bond ends between them. No bond has a kept atom at both ends, so these ends lie on $3N$ different bonds, which is all of them. Every bond therefore has exactly one kept atom, and its other end is a vacancy. It follows that no two vacancies are neighbours either, although the rule did not demand it.

Let $s(\mathbf R)=+1$ on a kept site and $-1$ on a vacancy. Each step along a bond reverses $s$. A walk from the origin to $\mathbf R$ takes $|n_1|+|n_2|+|n_3|$ steps, a number with the same parity as $n_1+n_2+n_3$, so

$$
s(\mathbf R)=s(0)\,(-1)^{n_1+n_2+n_3}.
$$

There are two patterns, one for each sign of $s(0)$, and a shift by $a_0$ along a cube axis turns one into the other. An enumeration agrees: of the 12870 ways to fill half the sites of a periodic $4\times2\times2$ block, 2 have no neighbouring pair of metal atoms. The even edges matter. A closed walk around an odd edge would reverse $s$ an odd number of times and return to its start with the wrong sign.

Choose $s(0)=+1$, so that the kept metals have $n_1+n_2+n_3$ even. To identify their lattice, take the three vectors

$$
\mathbf t_1=a_0(0,1,1),\qquad
\mathbf t_2=a_0(1,0,1),\qquad
\mathbf t_3=a_0(1,1,0).
$$

A combination with integer coefficients $m_i$ is

$$
m_1\mathbf t_1+m_2\mathbf t_2+m_3\mathbf t_3
=a_0(m_2+m_3,\;m_1+m_3,\;m_1+m_2).
$$

The three integers on the right add up to $2(m_1+m_2+m_3)$, so each such point is a kept site. Conversely, a kept site is reached with

$$
m_i=\tfrac12(n_1+n_2+n_3)-n_i ,
$$

which is an integer because the sum is even. Substitution confirms it: $m_2+m_3=(n_1+n_2+n_3)-n_2-n_3=n_1$, and likewise for the other components. The kept metals are thus the lattice generated by the $\mathbf t_i$. With

$$
a=2a_0
$$

these vectors are $(a/2)(0,1,1)$ and its permutations, the primitive vectors of a face-centred cubic lattice of edge $a$.

Now place the silicon atoms relative to this lattice. If $n_1+n_2+n_3$ is even, the silicon atom at $\mathbf R+a_0(\tfrac12,\tfrac12,\tfrac12)$ is a kept metal site displaced by $+(a/4)(1,1,1)$. If the sum is odd, write the same position as

$$
a_0(n_1+1,n_2+1,n_3+1)-a_0(\tfrac12,\tfrac12,\tfrac12).
$$

The first term is a kept site, since its integers add up to an odd number plus three. The silicon atom is then a kept site displaced by $-(a/4)(1,1,1)$. One face-centred cubic metal lattice, with silicon on the same lattice displaced by $\pm(a/4)(1,1,1)$, is the fluorite structure. It has one metal and two silicon atoms per primitive cell, hence the formula MSi$_2$.

The local geometry shows what has changed. The silicon atom at $a_0(\tfrac12,\tfrac12,\tfrac12)$ had metals at all eight corners of its cube. Those left are at $(0,0,0)$, $(0,1,1)$, $(1,0,1)$ and $(1,1,0)$ in units of $a_0$, and the bonds to them are

$$
\frac{a_0}{2}(-1,-1,-1),\quad
\frac{a_0}{2}(-1,1,1),\quad
\frac{a_0}{2}(1,-1,1),\quad
\frac{a_0}{2}(1,1,-1).
$$

Each has length $\sqrt3a_0/2$, and any two have scalar product $-a_0^2/4$. The cosine of the angle between them is therefore $(-1/4)/(3/4)=-1/3$, that of a regular tetrahedron. Each metal atom keeps its eight silicon neighbours, since no silicon has been removed. For $a_0=0.27$ nm the metal-silicon distance stays at 0.2338 nm, while the shortest metal-metal distance grows from $a_0$ to $\sqrt2a_0=0.3818$ nm.

The alternating sign is also a plane wave sampled on the metal sites. Since $-1=e^{i\pi}$,

$$
(-1)^{n_1+n_2+n_3}=e^{i\pi(n_1+n_2+n_3)}=e^{i\mathbf Q\cdot\mathbf R},
\qquad
\mathbf Q=\frac{\pi}{a_0}(1,1,1).
$$

The exponential is real on every site, so it equals $\cos(\mathbf Q\cdot\mathbf R)$. The metal occupation, 1 on a kept site and 0 on a vacancy, is

$$
c(\mathbf R)=\tfrac12\left[1\pm\cos(\mathbf Q\cdot\mathbf R)\right],
$$

with the two signs for the two patterns. Its Fourier weights are $\tfrac12$ at zero wavevector, which gives the composition, and $\pm\tfrac12$ at $\mathbf Q$, which gives the order.

The first Brillouin zone of the simple cubic lattice is the cube $|q_x|,|q_y|,|q_z|\le\pi/a_0$, and $\mathbf Q$ is its corner, the point called R. Reversing one component of $\mathbf Q$ changes it by $2\pi/a_0$ along a cube axis, which is a reciprocal lattice vector. All eight corners therefore describe the same wave on the metal sites, and the order has no choice of direction among them. The two variants differ in phase, not in wavevector.

The doubling of the period can be seen in reciprocal space. The vectors

$$
\mathbf b_i=\mathbf Q-\frac{2\pi}{a_0}\hat{\mathbf e}_i
$$

satisfy $\mathbf b_i\cdot\mathbf t_j=2\pi\delta_{ij}$. For example, $\mathbf b_1=(\pi/a_0)(-1,1,1)$ has product $2\pi$ with $\mathbf t_1$ and zero with $\mathbf t_2$ and $\mathbf t_3$. They are therefore primitive reciprocal vectors of the fluorite lattice. A general combination is

$$
\sum_i m_i\mathbf b_i=(m_1+m_2+m_3)\,\mathbf Q-\frac{2\pi}{a_0}(m_1,m_2,m_3).
$$

Because $2\mathbf Q$ is a simple cubic reciprocal vector, an even sum of the $m_i$ gives such a vector, and an odd sum gives such a vector plus $\mathbf Q$. All of them occur: $m_i=g_1+g_2+g_3-g_i$ gives the vector $(2\pi/a_0)(g_1,g_2,g_3)$, and adding one to each $m_i$ adds $\mathbf b_1+\mathbf b_2+\mathbf b_3=3\mathbf Q-2\mathbf Q=\mathbf Q$. The order thus adds to the old reciprocal lattice one copy of itself, displaced to the zone corner.

In terms of the fluorite edge, $\mathbf Q=(2\pi/a)(1,1,1)$. The point with indices $\tfrac12\tfrac12\tfrac12$ of the monosilicide is the 111 reflection of the disilicide. Here each component is $\pi/0.27=11.636\ \mathrm{nm^{-1}}$, the length is $\sqrt3$ times that, $20.153\ \mathrm{nm^{-1}}$, and the plane spacing is $2\pi/|\mathbf Q|=0.3118$ nm.

Two other waves with half the metal atoms removed show why the definition of "alternate" was needed. Let $\mathbf q$ have components equal to 0 or $\pi/a_0$, not all zero, and let $c=\tfrac12[1+\cos(\mathbf q\cdot\mathbf R)]$. On a kept site the cosine is 1 and the sine is 0, so a step $\pm a_0$ along axis $i$ leads to a site with cosine $\cos(q_ia_0)$. The number of metal neighbours of a kept atom is then

$$
z=\sum_{i=1}^{3}2\cdot\tfrac12\left[1+\cos(q_ia_0)\right]
=3+\sum_{i=1}^{3}\cos(q_ia_0).
$$

At the face centre X, $\mathbf q=(\pi/a_0)(0,0,1)$ and $z=4$: whole (001) planes remain, and the four metals around a silicon atom form a square on one side of it. At the edge centre M, $\mathbf q=(\pi/a_0)(1,1,0)$ and $z=2$: columns remain, and the four metals form a rectangle. At R, $z=0$. All three have the formula MSi$_2$, but of these waves only the one at R gives silicon a tetrahedron of metals, and hence fluorite.

Removing half the neighbours of each silicon atom might be expected to push it off its site. In the fluorite pattern symmetry forbids this. Take the half-turn about the line parallel to $z$ through the silicon atom at $a_0(\tfrac12,\tfrac12,\tfrac12)$. It sends the metal site $(n_1,n_2,n_3)$ to $(1-n_1,1-n_2,n_3)$, whose sum has the same parity as before, and it maps the silicon sublattice onto itself. A force on the atom must be unchanged by this rotation, so its $x$ and $y$ components vanish. The half-turn about $x$ removes the $z$ component. A metal atom is a centre of inversion, so the force on it vanishes too. The argument concerns the force at fixed cell size; it does not settle the size of the cell or the stability of the structure. In the X pattern the silicon atom lies between a full metal plane and an empty one, the half-turn about $x$ is lost, and a force along $z$ is allowed.

The structure factors explain the opening numbers. Use the cube of edge $a$, which contains eight original metal sites and eight silicon atoms, and let the order be incomplete: the two metal sublattices have mean occupations $(1+S)/2$ and $(1-S)/2$, with $S=1$ for fluorite and $S=0$ for random removal. Because $a=2a_0$, a metal site contributes the phase $e^{i\pi(hn_1+kn_2+ln_3)}$ with each $n_i$ equal to 0 or 1. The metal part of the structure factor is

$$
F_{\rm M}=\frac{f_{\rm M}}2\sum_{n_1,n_2,n_3}\left[1+S(-1)^{n_1+n_2+n_3}\right](-1)^{hn_1+kn_2+ln_3},
$$

where $f_{\rm M}$ is the form factor of the metal atom. The sums over the three integers separate:

$$
F_{\rm M}=\frac{f_{\rm M}}2\left\{\prod_{p=h,k,l}\left[1+(-1)^p\right]+S\prod_{p=h,k,l}\left[1-(-1)^p\right]\right\}.
$$

The first product is 8 if all indices are even and zero otherwise; the second is 8 if all are odd and zero otherwise. The silicon atoms are displaced by half a small cube along each axis, which gives a common phase $e^{i\pi(h+k+l)/2}$ multiplying the first product. Their contribution is $8f_{\rm Si}(-1)^{(h+k+l)/2}$ for all-even indices and zero otherwise. Therefore

$$
F=\begin{cases}
4Sf_{\rm M}, & h,k,l\ \text{all odd},\\
4\left[f_{\rm M}+2(-1)^{(h+k+l)/2}f_{\rm Si}\right], & h,k,l\ \text{all even},\\
0, & \text{mixed}.
\end{cases}
$$

The all-odd reflections are the new ones at $\mathbf Q$ plus a reciprocal vector of the monosilicide. Silicon is absent from them because its sublattice still has the short period. The all-even reflections do not contain $S$. Before removal all eight metal sites are full, and an all-even reflection has $F=8[f_{\rm M}+(-1)^{(h+k+l)/2}f_{\rm Si}]$.

The form factors used here are those of free atoms in spherically averaged restricted Hartree-Fock theory with the def2-TZVP basis; they leave out electron correlation, relativity and bonding. In this averaged theory cobalt takes the configuration 3d$^9$ without 4s electrons. The real free atom has 3d$^7$4s$^2$, for which $f_{\rm Co}$ is lower by about 0.6 at 111 and 200, and the squared structure factors of the disilicide become about 8000 and roughly 45 instead of the 8500 and 83 found below; the 200 value of the monosilicide falls from about 9500 to about 8600, and the two 220 values fall by two to three per cent. The basis matters much less: def2-QZVP changes the 83 to 82 and the other squared structure factors by less than 0.1 %. At 111, $f_{\rm Co}=23.04$, so $F=4\times23.04=92.2$ and $F^2\approx8500$. At 200, $f_{\rm Co}=22.10$ and $f_{\rm Si}=9.91$. The monosilicide has $F=8(22.10-9.91)=97.5$, while the half-emptied crystal has

$$
F=4(22.10-2\times9.91)=9.1,\qquad F^2\approx83 .
$$

The collapse of 200 is a near cancellation between one cobalt atom and two silicon atoms. If a fraction $x$ of the metal sites is filled, the same sum gives $F_{200}=8(xf_{\rm Co}-f_{\rm Si})$, which vanishes at $x=9.91/22.10=0.45$ (0.46 with the 3d$^7$4s$^2$ form factor), close to one half; resonant scattering turns the zero into a shallow minimum. The intensity rises on both sides of this zero, so a weak 200 does not by itself fix the composition. At 220 the two elements add, and $F^2$ falls only from about 49800 to 21400. These values include no multiplicity or geometrical factors. With a wavelength of about 0.071 nm, 111, 200 and 220 lie at scattering angles of $13.08^\circ$, $15.11^\circ$ and $21.43^\circ$.

Random removal does not leave the region near $\mathbf Q$ dark; it leaves it without a sharp peak. Let $c(\mathbf R)$ now be 0 or 1 at random, independently on each site, with mean $\tfrac12[1+S\,s(\mathbf R)]$, where $s$ is the alternating sign. The amplitude $A=\sum_{\mathbf R}c(\mathbf R)s(\mathbf R)$ has mean

$$
\langle A\rangle=\tfrac12\sum_{\mathbf R}\left[s(\mathbf R)+S\right]=\tfrac12NS,
$$

because $s^2=1$ and $s$ sums to zero. An occupation with probability $p$ has variance $p(1-p)$, which is $(1-S^2)/4$ on both sublattices. Independent variances add, so

$$
\langle A^2\rangle=\left(\frac{NS}{2}\right)^2+\frac{N(1-S^2)}4 .
$$

The first term is the Bragg peak, which grows as $N^2$; the second is a diffuse background proportional to $N$. At $S=0.8$ the peak has 0.64 of its full strength. Correlated occupations would change the background. Domains of the two variants also matter: they enter $A$ with opposite signs, so if they scatter coherently, equal amounts cancel at $\mathbf Q$ itself even where each domain is fully ordered, and the intensity appears beside $\mathbf Q$ instead. A weak intensity exactly at $\mathbf Q$ is therefore not by itself proof of poor local order.

On silicon the film is also strained. A homogeneous strain takes each site $\mathbf R$ to $\mathsf D\mathbf R$, with $\mathsf D$ a symmetric matrix. The wavevector $\mathsf D^{-1}\mathbf Q$ gives the same phase, since $(\mathsf D^{-1}\mathbf Q)\cdot(\mathsf D\mathbf R)=\mathbf Q\cdot\mathbf R$. The order stays at half the sum of the three strained simple cubic reciprocal vectors. For a (001) film stretched in its plane by $\varepsilon$ and free to relax along its normal, isotropic elasticity gives the normal strain

$$
\varepsilon_z=-\frac{2\nu}{1-\nu}\,\varepsilon .
$$

With Poisson ratio $\nu=1/3$ and $\varepsilon=1.0\,\%$, $\varepsilon_z=-1.0\,\%$. The length of $\mathbf Q$ falls by 0.32 %, and the tetrahedral angles split into $108.94^\circ$ and $110.55^\circ$. The cell is now tetragonal, with $c/a=0.98$, but the half-turns used above survive, so silicon still feels no force. A (111) film is different: its strain destroys those half-turns and keeps the threefold axis along the normal, so silicon may shift along that axis and its position is no longer fixed by symmetry.

A thin film also broadens the peak. For $L$ metal planes of spacing $a_0$ parallel to (001), the alternating amplitudes cancel the phase $\pi$ per plane, and at a distance $\delta$ from $\mathbf Q$ along the normal the sum is

$$
\sum_{n=0}^{L-1}(-1)^ne^{i(\pi/a_0+\delta)na_0}
=\sum_{n=0}^{L-1}e^{i\delta na_0}
=\frac{1-e^{i\delta La_0}}{1-e^{i\delta a_0}} .
$$

It first vanishes at $\delta=2\pi/(La_0)$. For 37 planes, a thickness of 9.99 nm, this is $0.629\ \mathrm{nm^{-1}}$, or 3.12 % of $|\mathbf Q|$, which is small compared with the distance $2\pi/a_0=23.27\ \mathrm{nm^{-1}}$ to the next film reflection along the normal. The substrate is a different matter. Silicon has an allowed 111 reflection of its own, and if the strained (001) film above has the same in-plane period as the substrate, it lies only about $0.23\ \mathrm{nm^{-1}}$ from that of the film, so the two overlap and must be told apart before the order is judged. The figure 0.23 belongs to the isotropic model; a mismatch of about 1.2 % and the cubic elastic constants of the disilicide, with $c_{12}/c_{11}$ roughly 0.6, give about $0.32\ \mathrm{nm^{-1}}$, still inside the width of the film peak.

The real case behind these numbers is cobalt silicide on silicon. The disilicide has the fluorite structure, with an edge of roughly 0.54 nm and a mismatch to silicon of about one per cent; the caesium-chloride monosilicide is known as a thin epitaxial film, not as the stable bulk phase. The assumption of a fixed $a_0$ need not hold between the two compounds. A contraction of 2 %, taken for scale, would move $|\mathbf Q|$ from 20.153 to $20.565\ \mathrm{nm^{-1}}$ but leave it at the zone corner of the contracted lattice. Thermal motion with a rough rms displacement of 0.008 nm along each axis multiplies the 111 intensity by 0.974. Resonant scattering by cobalt, with rough corrections of $0.3+1.0i$ electrons to its form factor, raises 111 by 2.8 % but 200 by 47 %; the smaller corrections of silicon, left out here, would change the second figure noticeably. A change of half an electron in $f_{\rm Co}$ takes 200 to 0.61 or 1.49 times its value. The value 83 is therefore good only as a statement that 200 is weak, whereas the presence of the film's own 111 peak, once distinguished from that of the substrate, shows that the two metal sublattices are unequally filled. It does not by itself prove complete fluorite order: 32 of the 70 half-filled patterns of the cube of edge $a$ are not fluorite and still give a quarter of its 111 intensity. The numerical output below lists the remaining values.

## Table of computed values

```
CsCl cube edge a0 (rough input): 0.27 nm
fluorite cube edge a: 0.54 nm
half-filled patterns tried, 4x2x2 block: 12870
patterns with no metal neighbour pair: 2
metal neighbours at a0, X order: 4
metal neighbours at a0, M order: 2
metal neighbours at a0, R order: 0
Fourier weight of occupation at Q: 0.50
metal-silicon distance: 0.2338 nm
nearest metal-metal distance after removal: 0.3818 nm
each component of Q: 11.636 nm^-1
length of Q: 20.153 nm^-1
111 plane spacing: 0.3118 nm
X-ray wavelength (rough input): 0.071 nm
rms thermal displacement per axis (rough): 0.008 nm
Co resonant terms f', f'' (rough): 0.3, 1.0 e
111: q = 20.15 nm^-1, 2theta = 13.08 deg
111: f_Co = 23.04 e, f_Si = 10.43 e
111: |F|^2 MSi, random, fluorite = 0, 0, 8496 e^2
111: thermal intensity factor = 0.974
111: resonant/nonresonant intensity = 1.028
200: q = 23.27 nm^-1, 2theta = 15.11 deg
200: f_Co = 22.10 e, f_Si = 9.91 e
200: |F|^2 MSi, random, fluorite = 9507, 83, 83 e^2
200: thermal intensity factor = 0.966
200: resonant/nonresonant intensity = 1.473
220: q = 32.91 nm^-1, 2theta = 21.43 deg
220: f_Co = 19.19 e, f_Si = 8.69 e
220: |F|^2 MSi, random, fluorite = 49765, 21409, 21409 e^2
220: thermal intensity factor = 0.933
220: resonant/nonresonant intensity = 1.017
200 intensity ratio, f_Co -0.5 e: 0.609
200 intensity ratio, f_Co +0.5 e: 1.487
111 sharp intensity ratio for S = 0.8: 0.640
in-plane strain (rough input): 1.0 %
out-of-plane strain, Poisson ratio 1/3: -1.0 %
change of length of Q under strain: -0.32 %
strained Co-Si-Co angles: 108.94, 110.55 deg
film thickness: 9.99 nm
peak-to-first-zero distance: 0.629 nm^-1
that distance / length of Q: 3.12 %
length of Q if a0 contracts by 2 %: 20.565 nm^-1
```
